**Numerical test of the two phase conventions of the dynamical matrix**

The program compares the cell-phase matrix $C(\mathbf q)$, whose lattice sum carries $e^{i\mathbf q\cdot\mathbf R}$, with the atom-phase matrix $D(\mathbf q)$, whose phase contains the full vector between the atoms. With $T(\mathbf q)=\mathrm{diag}(e^{i\mathbf q\cdot\boldsymbol\tau_s})$ and basis positions $\boldsymbol\tau_s$, it asserts $D(\mathbf q)=T(\mathbf q)^\dagger C(\mathbf q)T(\mathbf q)$, $C(\mathbf q+\mathbf G)=C(\mathbf q)$ and $D(\mathbf q+\mathbf G)=T(\mathbf G)^\dagger D(\mathbf q)T(\mathbf G)$ for a reciprocal lattice vector $\mathbf G$. Force constants are obtained by displacing single atoms in spring models, and eigenvectors from separate diagonalizations at $\mathbf q$ and $\mathbf q+\mathbf G$ are put back into the real-space equation of motion. The models are a triclinic crystal with three atoms per cell, a cubic crystal with degenerate transverse modes, for which the projector rule is asserted, and a chain with two atoms per cell. For the chain, the frequencies are also compared with the closed diatomic formula. The output shows that $C$ and its eigenvectors are unchanged by the shift, while the second component of each atom-phase eigenvector turns by $-120^\circ$ and the displacement ratio of the atoms stays the same. It also gives the false frequencies, taken from the square root of the mean $\omega^2$, that result when an eigenvector is combined with a matrix to which it does not belong.

## Verification by program

```python
"""Two phase conventions for the dynamical matrix of a harmonic crystal.

Cell phase:  C_ss'(q) = sum_R Phi_ss'(R) exp(i q.R) / sqrt(M_s M_s')
Atom phase:  D_ss'(q) = sum_R Phi_ss'(R) exp(i q.(R+tau_s'-tau_s)) / sqrt(M_s M_s')
Result under test, with T(q) = diag(exp(i q.tau_s)):
  D(q) = T(q)^+ C(q) T(q),             eigenvectors c = T(q) d
  C(q+G) = C(q),                       c(q+G) = c(q)         (up to gauge)
  D(q+G) = T(G)^+ D(q) T(G),           d(q+G) = T(G)^+ d(q)  (up to gauge)
R: lattice vector, tau_s: basis position, M_s: mass, Phi: force constants,
G: reciprocal lattice vector.  Phi is obtained by displacing single atoms.
"""
import itertools
import numpy as np
from scipy.constants import atomic_mass, speed_of_light


class Crystal:
    """Atoms joined by springs; a bond is (i, j, L, k): atom i in cell n
    to atom j in cell n+L with stiffness k, listed in both directions."""

    def __init__(self, cell, tau, mass, bonds):
        self.cell = np.array(cell, float)      # rows are lattice vectors
        self.tau = np.array(tau, float)        # Cartesian positions
        self.mass = np.array(mass, float)
        self.dim = len(self.cell)
        self.bonds = []
        for i, j, L, k in bonds:
            L = np.array(L)
            r = L @ self.cell + self.tau[j] - self.tau[i]
            self.bonds.append((i, j, L, k, r / np.linalg.norm(r)))
        self.root_mass = np.repeat(np.sqrt(self.mass), self.dim)
        self.phi = self.force_constants()

    def force(self, displacement, n, i):
        """Force on atom i of cell n for a given displacement field."""
        total = np.zeros(self.dim, complex)
        for a, b, L, k, e in self.bonds:
            if a == i:
                stretch = e @ (displacement(n + L, b) - displacement(n, i))
                total += k * stretch * e
        return total

    def force_constants(self):
        """Minus the force on cell 0 when one atom of cell L moves by one unit."""
        reach = max(np.max(np.abs(b[2])) for b in self.bonds)
        origin = np.zeros(self.dim, int)
        size = len(self.tau) * self.dim
        result = {}
        for L in itertools.product(range(-reach, reach + 1), repeat=self.dim):
            block = np.zeros((size, size))
            for j in range(len(self.tau)):
                for beta in range(self.dim):
                    def single(n, s):
                        u = np.zeros(self.dim)
                        if s == j and tuple(n) == L:
                            u[beta] = 1.0
                        return u
                    column = [self.force(single, origin, i).real
                              for i in range(len(self.tau))]
                    block[:, j * self.dim + beta] = -np.concatenate(column)
            result[L] = block
        return result

    def cell_matrix(self, q):
        total = sum(block * np.exp(1j * (np.array(L) @ self.cell) @ q)
                    for L, block in self.phi.items())
        return total / np.outer(self.root_mass, self.root_mass)

    def atom_matrix(self, q):
        total = 0
        for L, block in self.phi.items():
            separation = (np.array(L) @ self.cell
                          + self.tau[None, :, :] - self.tau[:, None, :])
            phase = np.exp(1j * separation @ q)
            total = total + block * np.kron(phase, np.ones((self.dim, self.dim)))
        return total / np.outer(self.root_mass, self.root_mass)

    def T(self, q):
        return np.diag(np.repeat(np.exp(1j * self.tau @ q), self.dim))

    def motion_error(self, q, w2, vector, atom_phase):
        """Largest violation of F = -w2 M u in real space, in several cells."""
        amplitude = (vector / self.root_mass).reshape(-1, self.dim)

        def wave(n, s):
            place = n @ self.cell + (self.tau[s] if atom_phase else 0)
            return amplitude[s] * np.exp(1j * place @ q)
        worst = 0.0
        for n in (np.zeros(self.dim, int), np.arange(2, 2 + self.dim)):
            for s in range(len(self.tau)):
                error = self.force(wave, n, s) + w2 * self.mass[s] * wave(n, s)
                worst = max(worst, np.max(np.abs(error)))
        return worst


def modes(matrix):
    """Eigenvalues and eigenvectors, first component made real and positive."""
    w2, vectors = np.linalg.eigh(matrix)
    return w2, vectors * np.exp(-1j * np.angle(vectors[0]))


def springs_within(cell, tau, cutoff, stiffness):
    cell, tau = np.array(cell, float), np.array(tau, float)
    bonds = []
    for L in itertools.product(range(-2, 3), repeat=3):
        for i, j in itertools.product(range(len(tau)), repeat=2):
            r = np.linalg.norm(np.array(L) @ cell + tau[j] - tau[i])
            if 1e-9 < r < cutoff:
                bonds.append((i, j, L, stiffness(r)))
    return bonds


def check_conventions(crystal, q, G):
    """Matrix relations and real-space motion for both conventions."""
    C, D = crystal.cell_matrix(q), crystal.atom_matrix(q)
    C_G, D_G = crystal.cell_matrix(q + G), crystal.atom_matrix(q + G)
    Tq, TG = crystal.T(q), crystal.T(G)
    scale = np.max(np.abs(C))
    assert np.allclose(C, C.conj().T, atol=1e-11 * scale)
    assert np.allclose(D, Tq.conj().T @ C @ Tq, atol=1e-11 * scale)
    assert np.allclose(C_G, C, atol=1e-11 * scale)
    assert np.allclose(D_G, TG.conj().T @ D @ TG, atol=1e-11 * scale)
    assert np.max(np.abs(D_G - D)) > 1e-2 * scale   # D itself changes under this G
    for k, matrix, atom_phase in ((q, C, False), (q, D, True),
                                  (q + G, C_G, False), (q + G, D_G, True)):
        w2, vectors = modes(matrix)
        for m in range(len(w2)):
            error = crystal.motion_error(k, w2[m], vectors[:, m], atom_phase)
            assert error < 1e-9 * scale * np.max(crystal.mass)


# --- general test: triclinic crystal, three atoms per cell, no degeneracy ---
cell = np.array([[1.0, 0.1, 0.0], [0.2, 1.1, 0.1], [0.1, -0.2, 1.2]])
tau = np.array([[0.05, 0.1, 0.0], [0.37, 0.55, 0.42], [0.71, 0.2, 0.83]]) @ cell
tri = Crystal(cell, tau, [1.0, 1.7, 2.9],
              springs_within(cell, tau, 1.25, lambda r: np.exp(-2 * r)))
recip = 2 * np.pi * np.linalg.inv(cell).T          # rows are reciprocal vectors
q3, G3 = np.array([0.13, 0.29, -0.21]) @ recip, np.array([1, -1, 2]) @ recip
check_conventions(tri, q3, G3)
w_c, c_q = modes(tri.cell_matrix(q3))
w_cG, c_qG = modes(tri.cell_matrix(q3 + G3))
w_d, d_q = modes(tri.atom_matrix(q3))
w_dG, d_qG = modes(tri.atom_matrix(q3 + G3))
assert np.min(np.diff(w_c)) > 1e-5
for other in (w_cG, w_d, w_dG):
    assert np.allclose(w_c, other, atol=1e-11)
for m in range(len(w_c)):                           # overlaps ignore the gauge
    assert abs(abs(np.vdot(c_qG[:, m], c_q[:, m])) - 1) < 1e-8
    assert abs(abs(np.vdot(c_q[:, m], tri.T(q3) @ d_q[:, m])) - 1) < 1e-8
    expected = tri.T(G3).conj().T @ d_q[:, m]
    assert abs(abs(np.vdot(d_qG[:, m], expected)) - 1) < 1e-8

# --- degenerate test: cubic two-atom crystal, q along a cube axis ---
cube, sites = np.eye(3), np.array([[0, 0, 0], [0.5, 0.5, 0.5]])
cubic = Crystal(cube, sites, [1.0, 2.0],
                springs_within(cube, sites, 1.05, lambda r: 1.0 if r < 0.9 else 0.4))
qc, Gc = 2 * np.pi * np.array([0.2, 0, 0]), 2 * np.pi * np.array([1.0, 0, 0])
check_conventions(cubic, qc, Gc)
w_a, v_a = modes(cubic.atom_matrix(qc))
w_b, v_b = modes(cubic.atom_matrix(qc + Gc))
_, x_a = modes(cubic.cell_matrix(qc))
_, x_b = modes(cubic.cell_matrix(qc + Gc))
group_sizes = []
for value in np.unique(np.round(w_a, 8)):
    pick = np.abs(w_a - value) < 1e-6
    group_sizes.append(int(pick.sum()))
    P_a = v_a[:, pick] @ v_a[:, pick].conj().T
    P_b = v_b[:, pick] @ v_b[:, pick].conj().T
    assert np.allclose(P_b, cubic.T(Gc).conj().T @ P_a @ cubic.T(Gc), atol=1e-8)
    assert np.allclose(x_a[:, pick] @ x_a[:, pick].conj().T,
                       x_b[:, pick] @ x_b[:, pick].conj().T, atol=1e-8)
assert sum(group_sizes) == 6 and max(group_sizes) == 2

# --- worked example: longitudinal chain with two atoms per cell ---
a, x2 = 6.0, 2.0                                    # angstrom
M1, M2 = 20.0, 45.0                                 # atomic mass units
K1, K2 = 50.0, 30.0                                 # N/m, inside / between cells
chain = Crystal([[a]], [[0.0], [x2]], [M1, M2],
                [(0, 1, (0,), K1), (1, 0, (0,), K1),
                 (1, 0, (1,), K2), (0, 1, (-1,), K2)])
G = np.array([2 * np.pi / a])
q = 0.25 * G
check_conventions(chain, q, G)
C, C_G = chain.cell_matrix(q), chain.cell_matrix(q + G)
D, D_G = chain.atom_matrix(q), chain.atom_matrix(q + G)
assert np.allclose(chain.atom_matrix(q + 3 * G), D, atol=1e-11)
assert not np.allclose(chain.atom_matrix(q + 2 * G), D, atol=1e-2)
w2, c0 = modes(C)
_, cG = modes(C_G)
_, d0 = modes(D)
_, dG = modes(D_G)
assert np.allclose(cG, c0, atol=1e-9)
assert np.allclose(c0, chain.T(q) @ d0, atol=1e-9)
assert np.allclose(dG, chain.T(G).conj().T @ d0, atol=1e-9)
half = (K1 + K2) * (1 / M1 + 1 / M2) / 2
root = np.sqrt(half**2 - 4 * K1 * K2 * np.sin(q[0] * a / 2)**2 / (M1 * M2))
assert np.allclose(w2, [half - root, half + root], atol=1e-10)


def terahertz(square):
    return np.sqrt(square / atomic_mass) / (2 * np.pi) / 1e12


def polar(z):
    angle = round(float(np.degrees(np.angle(z))), 2) + 0.0
    return f"{abs(z):.4f} at {angle:.2f} deg"


def pair(v):
    return f"({v[0].real:.4f}, {polar(v[1])})"


print(f"chain: a = {a:.1f} angstrom, atoms at 0 and {x2:.1f} angstrom")
print(f"masses: {M1:.0f} u and {M2:.0f} u; springs: {K1:.0f} and {K2:.0f} N/m")
print(f"q = {q[0]:.5f} 1/angstrom, G = {G[0]:.5f} 1/angstrom")
print(f"phase q*tau_2 = {np.degrees(q[0]*x2):.2f} deg, "
      f"G*tau_2 = {np.degrees(G[0]*x2):.2f} deg")
print("matrix elements in N/(m u):")
print(f"C11 = D11 = {C[0,0].real:.4f}, C22 = D22 = {C[1,1].real:.4f}")
for name, matrix in (("C12(q)  ", C), ("C12(q+G)", C_G),
                     ("D12(q)  ", D), ("D12(q+G)", D_G)):
    z = matrix[0, 1]
    print(f"{name} = {z.real:.4f} {z.imag:+.4f} i = {polar(z)}")
for m, branch in enumerate(("acoustic", "optical")):
    f = terahertz(w2[m])
    print(f"{branch}: omega^2 = {w2[m]:.5f} N/(m u), frequency = {f:.4f} THz "
          f"= {f*1e12/(100*speed_of_light):.2f} 1/cm")
    for name, v in (("c(q)  ", c0), ("c(q+G)", cG), ("d(q)  ", d0), ("d(q+G)", dG)):
        print(f"  {name} = {pair(v[:, m])}")
    ratios = []
    for k, v, atom_phase in ((q, c0, 0), (q + G, cG, 0), (q, d0, 1), (q + G, dG, 1)):
        ratio = v[1, m] / v[0, m] * np.sqrt(M1 / M2)
        ratios.append(ratio * np.exp(1j * k[0] * x2 * atom_phase))
    assert np.allclose(ratios, ratios[0], atol=1e-9)
    for name, ratio in zip(("c(q)", "c(q+G)", "d(q)", "d(q+G)"), ratios):
        print(f"  u2/u1 in one cell from {name}: {polar(ratio)}")
    v = d0[:, m]
    overlap = abs(np.vdot(v, dG[:, m]))
    wrong_G = np.vdot(v, D_G @ v).real
    wrong_C = np.vdot(v, C @ v).real
    assert overlap < 0.99 and abs(wrong_G - w2[m]) > 1e-2
    assert abs(wrong_C - w2[m]) > 1e-2
    print(f"  overlap |<d(q)|d(q+G)>| = {overlap:.4f}")
    print(f"  mistake, d(q) with D(q+G): sqrt of mean omega^2 = "
          f"{terahertz(wrong_G):.4f} THz")
    print(f"  mistake, d(q) with C(q):   sqrt of mean omega^2 = "
          f"{terahertz(wrong_C):.4f} THz")

# Uniform translation of the chain, described at q = 0 and at q = G.
_, at_zero = modes(chain.atom_matrix(0 * G))
w2_G, at_G = modes(chain.atom_matrix(G))
translation = np.sqrt([M1, M2]) * np.exp(-1j * G[0] * np.array([0, x2]))
translation = translation / np.linalg.norm(translation)
assert abs(w2_G[0]) < 1e-10
assert np.allclose(at_G[:, 0], translation, atol=1e-9)
print(f"uniform translation: d(0) = {pair(at_zero[:, 0])}")
print(f"uniform translation: d(G) = {pair(at_G[:, 0])}")
print(f"cubic test crystal: sizes of degenerate groups = {group_sizes}")
print("all tests passed")
```

Running it gives:

```
chain: a = 6.0 angstrom, atoms at 0 and 2.0 angstrom
masses: 20 u and 45 u; springs: 50 and 30 N/m
q = 0.26180 1/angstrom, G = 1.04720 1/angstrom
phase q*tau_2 = 30.00 deg, G*tau_2 = 120.00 deg
matrix elements in N/(m u):
C11 = D11 = 4.0000, C22 = D22 = 1.7778
C12(q)   = -1.6667 +1.0000 i = 1.9437 at 149.04 deg
C12(q+G) = -1.6667 +1.0000 i = 1.9437 at 149.04 deg
D12(q)   = -1.9434 +0.0327 i = 1.9437 at 179.04 deg
D12(q+G) = 0.9434 -1.6994 i = 1.9437 at -60.96 deg
acoustic: omega^2 = 0.65006 N/(m u), frequency = 3.1490 THz = 105.04 1/cm
  c(q)   = (0.5019, 0.8650 at 30.96 deg)
  c(q+G) = (0.5019, 0.8650 at 30.96 deg)
  d(q)   = (0.5019, 0.8650 at 0.96 deg)
  d(q+G) = (0.5019, 0.8650 at -119.04 deg)
  u2/u1 in one cell from c(q): 1.1490 at 30.96 deg
  u2/u1 in one cell from c(q+G): 1.1490 at 30.96 deg
  u2/u1 in one cell from d(q): 1.1490 at 30.96 deg
  u2/u1 in one cell from d(q+G): 1.1490 at 30.96 deg
  overlap |<d(q)|d(q+G)>| = 0.6593
  mistake, d(q) with D(q+G): sqrt of mean omega^2 = 6.9661 THz
  mistake, d(q) with C(q):   sqrt of mean omega^2 = 3.6558 THz
optical: omega^2 = 5.12772 N/(m u), frequency = 8.8442 THz = 295.01 1/cm
  c(q)   = (0.8650, 0.5019 at -149.04 deg)
  c(q+G) = (0.8650, 0.5019 at -149.04 deg)
  d(q)   = (0.8650, 0.5019 at -179.04 deg)
  d(q+G) = (0.8650, 0.5019 at 60.96 deg)
  u2/u1 in one cell from c(q): 0.3868 at -149.04 deg
  u2/u1 in one cell from c(q+G): 0.3868 at -149.04 deg
  u2/u1 in one cell from d(q): 0.3868 at -149.04 deg
  u2/u1 in one cell from d(q+G): 0.3868 at -149.04 deg
  overlap |<d(q)|d(q+G)>| = 0.6593
  mistake, d(q) with D(q+G): sqrt of mean omega^2 = 6.2936 THz
  mistake, d(q) with C(q):   sqrt of mean omega^2 = 8.6470 THz
uniform translation: d(0) = (0.5547, 0.8321 at 0.00 deg)
uniform translation: d(G) = (0.5547, 0.8321 at -120.00 deg)
cubic test crystal: sizes of degenerate groups = [2, 1, 2, 1]
all tests passed
```
